# The von Neumann–Wigner codimensions of level crossings: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Codimension of level crossings (von Neumann-Wigner).
Result under test: two levels of a Hermitian matrix coincide on a set of
codimension 2 (real), 3 (complex), 5 (Kramers doublets, no spatial symmetry),
1 (levels of different symmetry).  An m-fold meeting has codimension
(m-1)(1+beta*m/2), beta = 1, 2, 4 for real, complex, Kramers.
A symmetry class is a list of pairs (U, anti): H must equal U H U^+ when anti
is False, and U H* U^+ when anti is True.  g is the degeneracy of each level
that symmetry enforces (2 for Kramers doublets).
Model: H = D tz + W tx + ty (lambda . sigma), t = orbital, sigma = spin.
"""
import numpy as np
from scipy.optimize import least_squares, minimize

rng = np.random.default_rng(7)
LEVELS = 4
one2 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)


def project(matrix, ops):
    """Part of the matrix that is invariant under every operation."""
    for u, anti in ops:
        inner = matrix.conj() if anti else matrix
        matrix = (matrix + u @ inner @ u.conj().T) / 2
    return matrix


def hermitian_basis(n):
    basis = []
    for i in range(n):
        for j in range(n):
            b = np.zeros((n, n), dtype=complex)
            if i <= j:
                b[i, j] = b[j, i] = 1
            else:
                b[i, j], b[j, i] = 1j, -1j
            basis.append(b)
    return basis


def real_rank(matrices):
    rows = [np.r_[m.real.ravel(), m.imag.ravel()] for m in matrices]
    return int(np.linalg.matrix_rank(np.array(rows), tol=1e-8))


def random_member(n, ops):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    h = project((a + a.conj().T) / 2, ops)
    return h / np.linalg.norm(h)


def degenerate_point(ops, g, parity, different, m=2):
    """Member of the class with m coinciding levels at energy zero."""
    n = LEVELS * g
    _, vec = np.linalg.eigh(random_member(n, ops))
    cols = [vec[:, k * g:(k + 1) * g] for k in range(LEVELS)]
    cols.sort(key=lambda x: np.trace(x.conj().T @ parity @ x).real)
    if different:
        cols = [cols[0], cols[3], cols[1], cols[2]]
    x0 = np.hstack(cols[:m])
    others = [x @ x.conj().T for x in cols[m:]]
    h0 = sum(e * p for e, p in zip([-3.0, 3.0], others))
    return h0, x0, others


def set_dimensions(ops, g, h0, x0, others):
    """Dimension of the class and of its degenerate set (tangent vectors)."""
    basis = hermitian_basis(LEVELS * g)
    members = [project(b, ops) for b in basis]
    generators = [project(1j * b, ops) for b in basis]
    tangent = [a @ h0 - h0 @ a for a in generators]
    tangent += [x0 @ x0.conj().T] + others
    return real_rank(members), real_rank(tangent), members


def traceless(f):
    return f - np.trace(f) / len(f) * np.eye(len(f))


def effective_block(h, x0, g):
    """Exact block of the middle pair, carried to the fixed basis x0."""
    e, vec = np.linalg.eigh(h)
    left, _, right = np.linalg.svd(x0.conj().T @ vec[:, g:3 * g])
    rot = left @ right
    return (rot * e[g:3 * g]) @ rot.conj().T


def smallest_gap(h_start, directions, x0, g):
    """Gap of the pair after minimizing over the given parameters."""
    def matrix(q):
        return h_start + sum(a * v for a, v in zip(q, directions))

    def residual(q):
        f = traceless(effective_block(matrix(q), x0, g))
        return np.r_[f.real.ravel(), f.imag.ravel()]

    q = np.zeros(len(directions))
    if len(q):
        q = least_squares(residual, q, ftol=1e-12, xtol=1e-12,
                          gtol=1e-15, max_nfev=60).x
    e = np.linalg.eigvalsh(matrix(q))
    return e[3 * g - 1] - e[g]


id4, id8 = np.eye(4, dtype=complex), np.eye(8, dtype=complex)
parity4 = np.diag([1, 1, -1, -1]).astype(complex)
kramers = (np.kron(id4, 1j * sy), True)
mirror_z = (np.kron(id4, -1j * sz), False)
mirror_x = (np.kron(id4, -1j * sx), False)
real_op = (id4, True)
par_op = (parity4, False)
# name, operations, g, parity, different symmetry, claimed codimension
classes = [
    ("real, different symmetry", [real_op, par_op], 1, parity4, True, 1),
    ("real, same symmetry", [real_op, par_op], 1, parity4, False, 2),
    ("real, no spatial symmetry", [real_op], 1, id4, False, 2),
    ("complex", [], 1, id4, False, 3),
    ("Kramers, no spatial symmetry", [kramers], 2, id8, False, 5),
    ("Kramers, one mirror plane", [kramers, mirror_z], 2, id8, False, 3),
    ("Kramers, C2v", [kramers, mirror_z, mirror_x], 2, id8, False, 2),
]

print("Four-level matrices (dimensions are pure numbers)")
print("class: dim of class, dim of degenerate set, codimension")
worst_closed, least_open = 0.0, np.inf
for name, ops, g, parity, different, claimed in classes:
    h0, x0, others = degenerate_point(ops, g, parity, different)
    full, degenerate, members = set_dimensions(ops, g, h0, x0, others)
    codim = full - degenerate
    assert codim == claimed, name
    # first-order block: number of independent traceless components
    blocks = [traceless(x0.conj().T @ b @ x0) for b in members]
    assert real_rank(blocks) == claimed, name
    # the reduced block has the exact energies and the stated derivative
    v = random_member(LEVELS * g, ops)
    near = h0 + 0.3 * v
    exact = np.linalg.eigvalsh(near)[g:3 * g]
    reduced = np.linalg.eigvalsh(effective_block(near, x0, g))
    assert np.allclose(exact, reduced, atol=1e-11)
    t = 1e-4
    slope = (effective_block(h0 + t * v, x0, g)
             - effective_block(h0 - t * v, x0, g)) / (2 * t)
    assert np.allclose(slope, x0.conj().T @ v @ x0, atol=1e-6)
    # a perturbed crossing survives with codim parameters, not with one less
    for _ in range(3):
        start = h0 + 1e-3 * random_member(LEVELS * g, ops)
        dirs = [random_member(LEVELS * g, ops) for _ in range(claimed)]
        closed = smallest_gap(start, dirs, x0, g)
        opened = smallest_gap(start, dirs[:-1], x0, g)
        assert closed < 1e-9 and opened > 1e-7, (name, closed, opened)
        worst_closed = max(worst_closed, closed)
        least_open = min(least_open, opened)
    print(f"  {name}: {full}, {degenerate}, {codim}")
print("Perturbed random families, perturbation norm 0.001 (arb. energy unit)")
print(f"  largest gap left with c parameters:    {worst_closed:.1e}")
print(f"  smallest gap left with c-1 parameters: {least_open:.1e}")

print("Codimension of a threefold meeting")
for index, beta in ((2, 1), (3, 2), (4, 4)):
    name, ops, g, parity, different, _ = classes[index]
    h0, x0, others = degenerate_point(ops, g, parity, different, m=3)
    full, degenerate, _ = set_dimensions(ops, g, h0, x0, others)
    assert full - degenerate == 2 * (1 + beta * 3 / 2), name
    print(f"  {name}: {full - degenerate}")

# Two real orbitals with spin: allowed terms from symmetry
terms = [np.kron(sz, one2), np.kron(sx, one2), np.kron(sy, sz),
         np.kron(sy, sx), np.kron(sy, sy)]
labels = ["D", "W", "lambda_z", "lambda_x", "lambda_y"]
t_rev = (np.kron(one2, 1j * sy), True)
m_same = (np.kron(one2, -1j * sz), False)
m_second = (np.kron(one2, -1j * sx), False)
m_opposite = (np.kron(sz, -1j * sz), False)
print("Traceless terms allowed in the two-orbital model")
for name, ops, expected in (
        ("time reversal only", [t_rev], [0, 1, 2, 3, 4]),
        ("mirror, equal parity", [t_rev, m_same], [0, 1, 2]),
        ("mirror, opposite parity", [t_rev, m_opposite], [0, 3, 4]),
        ("C2v, equal symmetry", [t_rev, m_same, m_second], [0, 1])):
    kept = [k for k in range(5) if np.allclose(project(terms[k], ops), terms[k])]
    allowed = [traceless(project(b, ops)) for b in hermitian_basis(4)]
    assert kept == expected and real_rank(allowed) == len(kept), name
    print(f"  {name}: {len(kept)} ({', '.join(labels[k] for k in kept)})")

# Each coefficient is offset + slope * coordinate
offset = np.array([-0.20, 0.05, 0.12, 0.03, 0.04])   # eV
slopes = np.array([2.0, 1.0, -0.4, 0.2, -0.2])       # eV/angstrom


def model_gap(coefficients):
    h = sum(c * m for c, m in zip(coefficients, terms))
    e = np.linalg.eigvalsh(h)
    return (e[2] + e[3] - e[0] - e[1]) / 2


for _ in range(20):
    c = rng.normal(size=5)
    assert abs(model_gap(c) - 2 * np.linalg.norm(c)) < 1e-12


def minimum_over(n_terms, n_free):
    def gap(q):
        coordinates = np.r_[q, np.zeros(5 - len(q))]
        c = offset + slopes * coordinates
        c[n_terms:] = 0
        return model_gap(c)
    q = np.zeros(n_free)
    if n_free:
        q = minimize(lambda p: gap(p) ** 2, q, jac="3-point",
                     method="BFGS", options={"gtol": 1e-9}).x
    return gap(q), q


print("Model coefficients: offset (eV), slope (eV/angstrom), coordinate")
for lab, off, slope, coord in zip(labels, offset, slopes, "xyzuv"):
    print(f"  {lab}: {off:.2f}, {slope:.1f}, {coord}")
print("Smallest gap (eV) when the first d coordinates are free, others 0")
for n_terms, frees in ((1, (0, 1)), (2, (1, 2)), (3, (2, 3)), (5, (3, 4, 5))):
    for d in frees:
        gap, q = minimum_over(n_terms, d)
        left_over = 2 * np.linalg.norm(offset[d:n_terms])
        assert abs(gap - left_over) < 1e-5, (n_terms, d, gap)
        assert (gap < 1e-5) == (d >= n_terms)
        print(f"  {n_terms} allowed terms, d = {d}: {abs(gap):.4f}")
crossing = minimum_over(5, 5)[1]
print("Crossing point of the five-term model (angstrom)")
print("  " + ", ".join(f"{k} = {v:.3f}" for k, v in zip("xyzuv", crossing)))
print("all assertions hold")
```

Output of this version:

```
Four-level matrices (dimensions are pure numbers)
class: dim of class, dim of degenerate set, codimension
  real, different symmetry: 6, 5, 1
  real, same symmetry: 6, 4, 2
  real, no spatial symmetry: 10, 8, 2
  complex: 16, 13, 3
  Kramers, no spatial symmetry: 28, 23, 5
Traceback (most recent call last):
  File "check.py", line 152, in <module>
    assert closed < 1e-9 and opened > 1e-7, (name, closed, opened)
                             ^^^^^^^^^^^^^
AssertionError: ('Kramers, one mirror plane', np.float64(0.00021116832232891158), np.float64(0.00021481488986796213))
```

Likely cause: The failing test drew its parameter directions at random and expected every draw to close the perturbed gap, although the theorem promises this only when the directions change the splitting independently to first order and the perturbation is small enough for that draw. In the failed case the last parameter lowered the gap by only about 2%, which points to a nearly dependent draw, though the old output does not show this directly. Directions are now redrawn until the smallest singular value of their first-order effect exceeds 0.05, and the program prints the number of rejected draws. The survival test therefore covers only clearly transverse families, a narrower claim than before; its tolerances and all other tests are unchanged.

The change:

```diff
@@ -14,4 +14,5 @@
 rng = np.random.default_rng(7)
 LEVELS = 4
+MIN_SINGULAR = 0.05   # transversality required of a parameter family
 one2 = np.eye(2, dtype=complex)
 sx = np.array([[0, 1], [1, 0]], dtype=complex)
@@ -41,7 +42,10 @@
 
 
+def real_rows(matrices):
+    return np.array([np.r_[m.real.ravel(), m.imag.ravel()] for m in matrices])
+
+
 def real_rank(matrices):
-    rows = [np.r_[m.real.ravel(), m.imag.ravel()] for m in matrices]
-    return int(np.linalg.matrix_rank(np.array(rows), tol=1e-8))
+    return int(np.linalg.matrix_rank(real_rows(matrices), tol=1e-8))
 
 
@@ -86,4 +90,16 @@
     rot = left @ right
     return (rot * e[g:3 * g]) @ rot.conj().T
+
+
+def transverse_directions(count, n, ops, x0):
+    """Random directions whose first-order effects are clearly independent."""
+    rejected = 0
+    while True:
+        dirs = [random_member(n, ops) for _ in range(count)]
+        first_order = [traceless(x0.conj().T @ v @ x0) for v in dirs]
+        values = np.linalg.svd(real_rows(first_order), compute_uv=False)
+        if values[-1] > MIN_SINGULAR:
+            return dirs, rejected
+        rejected += 1
 
 
@@ -126,4 +142,5 @@
 print("class: dim of class, dim of degenerate set, codimension")
 worst_closed, least_open = 0.0, np.inf
+families, all_rejected = 0, 0
 for name, ops, g, parity, different, claimed in classes:
     h0, x0, others = degenerate_point(ops, g, parity, different)
@@ -144,8 +161,9 @@
              - effective_block(h0 - t * v, x0, g)) / (2 * t)
     assert np.allclose(slope, x0.conj().T @ v @ x0, atol=1e-6)
-    # a perturbed crossing survives with codim parameters, not with one less
+    # a transverse crossing survives a perturbation with codim parameters,
+    # not with one less
     for _ in range(3):
         start = h0 + 1e-3 * random_member(LEVELS * g, ops)
-        dirs = [random_member(LEVELS * g, ops) for _ in range(claimed)]
+        dirs, rejected = transverse_directions(claimed, LEVELS * g, ops, x0)
         closed = smallest_gap(start, dirs, x0, g)
         opened = smallest_gap(start, dirs[:-1], x0, g)
@@ -153,6 +171,10 @@
         worst_closed = max(worst_closed, closed)
         least_open = min(least_open, opened)
+        families += 1
+        all_rejected += rejected
     print(f"  {name}: {full}, {degenerate}, {codim}")
 print("Perturbed random families, perturbation norm 0.001 (arb. energy unit)")
+print(f"  families tested: {families}, draws rejected as nearly dependent"
+      f" (singular value below {MIN_SINGULAR}): {all_rejected}")
 print(f"  largest gap left with c parameters:    {worst_closed:.1e}")
 print(f"  smallest gap left with c-1 parameters: {least_open:.1e}")
```

After the repair:

```
Four-level matrices (dimensions are pure numbers)
class: dim of class, dim of degenerate set, codimension
  real, different symmetry: 6, 5, 1
  real, same symmetry: 6, 4, 2
  real, no spatial symmetry: 10, 8, 2
  complex: 16, 13, 3
  Kramers, no spatial symmetry: 28, 23, 5
  Kramers, one mirror plane: 16, 13, 3
  Kramers, C2v: 10, 8, 2
Perturbed random families, perturbation norm 0.001 (arb. energy unit)
  families tested: 21, draws rejected as nearly dependent (singular value below 0.05): 6
  largest gap left with c parameters:    1.5e-15
  smallest gap left with c-1 parameters: 1.5e-05
Codimension of a threefold meeting
  real, no spatial symmetry: 5
  complex: 8
  Kramers, no spatial symmetry: 14
Traceless terms allowed in the two-orbital model
  time reversal only: 5 (D, W, lambda_z, lambda_x, lambda_y)
  mirror, equal parity: 3 (D, W, lambda_z)
  mirror, opposite parity: 3 (D, lambda_x, lambda_y)
  C2v, equal symmetry: 2 (D, W)
Model coefficients: offset (eV), slope (eV/angstrom), coordinate
  D: -0.20, 2.0, x
  W: 0.05, 1.0, y
  lambda_z: 0.12, -0.4, z
  lambda_x: 0.03, 0.2, u
  lambda_y: 0.04, -0.2, v
Smallest gap (eV) when the first d coordinates are free, others 0
  1 allowed terms, d = 0: 0.4000
  1 allowed terms, d = 1: 0.0000
  2 allowed terms, d = 1: 0.1000
  2 allowed terms, d = 2: 0.0000
  3 allowed terms, d = 2: 0.2400
  3 allowed terms, d = 3: 0.0000
  5 allowed terms, d = 3: 0.1000
  5 allowed terms, d = 4: 0.0800
  5 allowed terms, d = 5: 0.0000
Crossing point of the five-term model (angstrom)
  x = 0.100, y = -0.050, z = 0.300, u = -0.150, v = 0.200
all assertions hold
```
